# Mixture Diffusivity of a Trace Precursor from Maxwell-Stefan Friction: test program

```python
# Result under test: a trace precursor (species 1) in carriers j has
#     1 / D_1m = sum_j y_j / D_1j,
# y_j = carrier mole fractions (sum 1), D_1j = binary diffusivities.
# Molecules are hard spheres; sigma = mean of the two diameters.
# A layer flow is N*L/c (m^2/s): N molar flux, L thickness, c total
# concentration. Positive flow points from the gas to the surface.
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import roots_genlaguerre, eval_genlaguerre, gamma

# Round model inputs, order: precursor, light carrier, heavy carrier
molar_mass = np.array([115.0, 2.0, 28.0])          # g/mol
diameter = np.array([0.55, 0.27, 0.37]) * 1e-9     # m
temperature = 900.0                                # K
pressure_torr = 100.0
layer = 0.010                                      # m
x_source = 2e-4
y = np.array([0.5, 0.5])
film_molar_volume = 1.4e-5                         # m^3/mol

mass = molar_mass * 1e-3 / const.N_A
kT = const.k * temperature
pressure = pressure_torr * const.torr
number_density = pressure / kT
concentration = number_density / const.N_A


def binary_diffusivity(m_a, m_b, sigma):
    mu = m_a * m_b / (m_a + m_b)
    return 3 / (8 * number_density * sigma**2) * np.sqrt(kT / (2*np.pi*mu))


def contact(i, j):
    return 0.5 * (diameter[i] + diameter[j])


D_light = binary_diffusivity(mass[0], mass[1], contact(0, 1))
D_heavy = binary_diffusivity(mass[0], mass[2], contact(0, 2))
D_carriers = binary_diffusivity(mass[1], mass[2], contact(1, 2))
D_binary = np.array([D_light, D_heavy])
D_mix = 1 / np.sum(y / D_binary)
D_arithmetic = np.sum(y * D_binary)

# Friction from its definition: momentum transfer mu*g*g_z integrated over
# a relative-velocity Gaussian with a small drift (unit sqrt(kT/mu)).
drift = 0.01
nodes, weights = np.polynomial.legendre.leggauss(100)
speed, speed_w = 6 * (nodes + 1), 6 * weights
g, cosine = speed[:, None], nodes[None, :]
density = np.exp(-(g**2 - 2*g*drift*cosine + drift**2)/2) / (2*np.pi)**1.5
transfer = speed_w @ (2*np.pi * g**4 * cosine * density) @ weights
for j in (1, 2):
    mu = mass[0] * mass[j] / (mass[0] + mass[j])
    friction = (mu * np.pi * contact(0, j)**2 * np.sqrt(kT/mu)
                * transfer / drift)
    D_from_friction = kT / (number_density * friction)
    # tolerance: the neglected cubic term in drift is of order drift^2
    assert abs(D_from_friction / D_binary[j-1] - 1) < 1e-4

# Full three-species Maxwell-Stefan equations, linear in x at given flows
inverse_D = np.zeros((3, 3))
for (i, j), value in {(0, 1): D_light, (0, 2): D_heavy,
                      (1, 2): D_carriers}.items():
    inverse_D[i, j] = inverse_D[j, i] = 1 / value


def full_flow(x_in, y_in, carrier_flows):
    """Precursor flow that makes its mole fraction vanish at the surface."""
    start = np.array([x_in, *((1 - x_in) * np.asarray(y_in))])
    unit = D_mix * x_in

    def surface_fraction(scaled):
        flows = np.array([scaled * unit, *carrier_flows])
        matrix = np.diag(inverse_D @ flows) - flows[:, None] * inverse_D
        return (expm(matrix) @ start)[0] / x_in

    return unit * brentq(surface_fraction, 0.2, 5, xtol=1e-13, rtol=1e-13)


tiny = 1e-6
# tolerances 1e-5: loading corrections are of order tiny
stagnant = full_flow(tiny, y, [0, 0]) / (D_mix * tiny)
assert abs(stagnant - 1) < 1e-5
for fraction in (0.1, 0.9):
    y_test = np.array([fraction, 1 - fraction])
    expected = tiny / np.sum(y_test / D_binary)
    assert abs(full_flow(tiny, y_test, [0, 0]) / expected - 1) < 1e-5

# Carriers with one common velocity
peclet = 0.8
expected = D_mix * tiny * peclet / (1 - np.exp(-peclet))
flowing = full_flow(tiny, y, peclet * D_mix * y)
assert abs(flowing / expected - 1) < 1e-5

# Equimolar carrier counterdiffusion; delta = rise of the light carrier
# fraction from gas to surface, with mean composition y
delta = 0.1
counter = np.array([-D_carriers * delta, D_carriers * delta])
B = np.sum(counter / D_binary)
y_start = y + np.array([-delta/2, delta/2])
r_start = np.sum(y_start / D_binary)
r_slope = delta * (1/D_light - 1/D_heavy)
integral = (r_start * (1 - np.exp(-B)) / B
            + r_slope * (1 - (1 + B) * np.exp(-B)) / B**2)
counter_full = full_flow(tiny, y_start, counter)
assert abs(counter_full * integral / tiny - 1) < 1e-5
counter_factor = 1 / (integral * D_mix)

# First correction for finite precursor loading
loading_slope = 1 - 0.5 * D_mix**2 * np.sum(y / D_binary**2)
x_test = 1e-3
measured_slope = (full_flow(x_test, y, [0, 0])/(D_mix*x_test) - 1) / x_test
assert abs(measured_slope - loading_slope) < 0.01  # next order in x_test
loading_error = full_flow(x_source, y, [0, 0]) / (D_mix * x_source) - 1


# Linear Boltzmann equation for a trace particle, Sonine trial functions.
# Hard-sphere scattering makes the new relative direction isotropic.
def collision_matrix(m_trace, m_bath, sigma, terms=10):
    total = m_trace + m_bath
    mu, beta = m_trace * m_bath / total, m_bath / total
    t, wt = roots_genlaguerre(24, 0.5)
    s, ws = roots_genlaguerre(24, 1.0)
    c, wc = np.polynomial.legendre.leggauss(24)
    wc = wc / 2
    centre = np.sqrt(2*kT*t/total)[:, None, None]
    relative = np.sqrt(2*kT*s/mu)[None, :, None]
    along = centre + beta * relative * c
    v2 = centre**2 + (beta*relative)**2 + 2*beta*centre*relative*c
    poly = [eval_genlaguerre(a, 1.5, m_trace*v2/(2*kT))
            for a in range(terms)]
    after = [(p * along) @ wc for p in poly]
    weight = np.outer(wt, ws) * np.sqrt(2*kT/mu) / gamma(1.5)**2
    result = np.empty((terms, terms))
    for a in range(terms):
        for b in range(terms):
            before = (v2 * poly[a] * poly[b]) @ wc
            result[a, b] = np.sum(weight * (before - after[a]*after[b])) / 3
    rate = number_density * np.pi * sigma**2
    return result * rate * (m_trace / kT)**2


def kinetic_diffusivity(matrix):
    unit = np.zeros(len(matrix))
    unit[0] = 1
    return np.linalg.solve(matrix, unit)[0]


operators = [collision_matrix(mass[0], mass[j], contact(0, j))
             for j in (1, 2)]
for operator, value in zip(operators, D_binary):
    assert abs(operator[0, 0] * value - 1) < 1e-9
D_binary_kinetic = np.array([kinetic_diffusivity(m) for m in operators])
D_kinetic = kinetic_diffusivity(y[0]*operators[0] + y[1]*operators[1])
D_rule_kinetic = 1 / np.sum(y / D_binary_kinetic)
assert D_kinetic <= D_rule_kinetic * (1 + 1e-10)
assert abs(D_kinetic / D_mix - 1) < 0.03  # higher kinetic corrections

# Known limit: light particle among heavy scatterers, D = mean speed *
# free path / 3. Tolerance: ten-term expansion converges algebraically.
light_mass, sigma_test = mass[1], 0.4e-9
lorentz = kinetic_diffusivity(
    collision_matrix(light_mass, 1e6 * light_mass, sigma_test))
lorentz_exact = (np.sqrt(8*kT/(np.pi*light_mass))
                 / (3*number_density*np.pi*sigma_test**2))
assert abs(lorentz / lorentz_exact - 1) < 0.006

# Demanding case: trace mass 2, carriers of mass 2 and 200 g/mol.
# Ten terms are not converged for the heavy carrier and give a largest
# error slightly too small; the converged value is 1.84 %.
hard = [collision_matrix(light_mass, factor*light_mass, sigma_test)
        for factor in (1, 100)]
hard_binary = [kinetic_diffusivity(m) for m in hard]
hard_errors = []
for f in np.linspace(0.05, 0.95, 19):
    actual = kinetic_diffusivity(f*hard[0] + (1-f)*hard[1])
    rule = 1 / (f/hard_binary[0] + (1-f)/hard_binary[1])
    assert actual < rule
    hard_errors.append(rule / actual - 1)

# Example and sizes of neglected effects
flux = concentration * D_mix * x_source / layer
growth = flux * film_molar_volume * 3600 * 1e6
mean_speed = np.sqrt(8*kT/(np.pi*mass[0]))
free_path = 3 * D_mix / mean_speed
mu_heavy = mass[0]*mass[2]/(mass[0]+mass[2])
drift_ratio = (2*D_mix/layer) / np.sqrt(kT/mu_heavy)
T_cold, T_hot, soret_factor = 600.0, 1300.0, 1.0
a = soret_factor * np.log(T_hot / T_cold)
soret_flux = a / (np.exp(a) - 1)
# Check the thermal-diffusion flux by a finite-difference layer solution
cells = 400
h = 1 / cells
system = (np.diag(np.full(cells-1, -2/h**2))
          + np.diag(np.full(cells-2, 1/h**2 + a/(2*h)), 1)
          + np.diag(np.full(cells-2, 1/h**2 - a/(2*h)), -1))
right = np.zeros(cells-1)
right[0] = -(1/h**2 - a/(2*h))
profile = np.concatenate(([1], np.linalg.solve(system, right), [0]))
surface_slope = (3*profile[-1] - 4*profile[-2] + profile[-3]) / (2*h)
assert abs(-surface_slope / soret_flux - 1) < 1e-4  # second-order grid
sticking = 0.1
capture = 1 / (1 + (D_mix/layer) / (sticking*mean_speed/4))
T_reference, soft_exponent = 300.0, 1.75
soft_factor = (temperature/T_reference)**(soft_exponent - 1.5)

cm2 = 1e4
print(f"Molar mass, precursor: {molar_mass[0]:.0f} g/mol")
print(f"Molar masses, light and heavy carrier: "
      f"{molar_mass[1]:.0f}, {molar_mass[2]:.0f} g/mol")
print("Diameters, precursor, light, heavy: "
      + ", ".join(f"{d*1e9:.2f}" for d in diameter) + " nm")
print(f"Temperature: {temperature:.0f} K")
print(f"Pressure: {pressure_torr:.0f} Torr")
print(f"Layer thickness: {layer*1e3:.0f} mm")
print(f"Precursor mole fraction at source: {x_source:.1e}")
print(f"Carrier fractions, light and heavy: {y[0]:.2f}, {y[1]:.2f}")
print(f"Film molar volume: {film_molar_volume*1e6:.1f} cm3/mol")
print(f"Number density: {number_density:.4e} m^-3")
print(f"Total concentration: {concentration:.4f} mol/m3")
print(f"D precursor-light: {D_light*cm2:.3f} cm2/s")
print(f"D precursor-heavy: {D_heavy*cm2:.3f} cm2/s")
print(f"D light-heavy carriers: {D_carriers*cm2:.3f} cm2/s")
print(f"Friction term, light: {y[0]/D_light/cm2:.5f} s/cm2")
print(f"Friction term, heavy: {y[1]/D_heavy/cm2:.5f} s/cm2")
print(f"Mixture diffusivity D_1m: {D_mix*cm2:.3f} cm2/s"
      f" = {D_mix:.4e} m2/s")
print(f"Arithmetic mean (wrong rule): {D_arithmetic*cm2:.3f} cm2/s")
print(f"Arithmetic mean / D_1m: {D_arithmetic/D_mix:.3f}")
for f in (0, 0.25, 0.5, 0.75, 1):
    rule = 1 / (f/D_light + (1-f)/D_heavy)
    full = kinetic_diffusivity(f*operators[0] + (1-f)*operators[1])
    print(f"Light fraction {f:.2f}: D rule {rule*cm2:.3f}, "
          f"Boltzmann {full*cm2:.3f} cm2/s")
print(f"Precursor flux: {flux:.3e} mol/(m2 s)")
print(f"Transport-limited growth rate: {growth:.3f} um/h")
print(f"Full three-species / trace flux, x=1e-6: {stagnant:.7f}")
print(f"Loading correction coefficient: {loading_slope:.4f}")
print(f"Same, from full equations at x=1e-3: {measured_slope:.4f}")
print(f"Flux error from example loading: {loading_error*100:.4f} %")
print(f"Common flow Peclet number tested: {peclet:.1f}")
print(f"Common flow flux factor: {flowing/(D_mix*tiny):.4f}")
print(f"Carrier composition difference: {delta:.2f}")
print(f"Counterdiffusion drift number B: {B:.4f}")
print(f"Counterdiffusion flux factor: {counter_factor:.4f}")
print(f"Boltzmann D / Maxwell-Stefan D_1m: {D_kinetic/D_mix:.5f}")
print(f"Additivity error, example: "
      f"{(D_rule_kinetic/D_kinetic-1)*100:.4f} %")
print(f"Largest ten-term additivity error, masses 2 in 2+200: "
      f"{max(hard_errors)*100:.3f} %")
print(f"Lorentz-limit D, expansion / exact: {lorentz/lorentz_exact:.5f}")
print(f"Precursor mean speed: {mean_speed:.1f} m/s")
print(f"Transport free path 3D/v: {free_path*1e6:.2f} um")
print(f"Free path / layer: {free_path/layer:.2e}")
print(f"Mid-layer drift / thermal speed: {drift_ratio:.2e}")
print(f"Cold-wall ends assumed: {T_cold:.0f}, {T_hot:.0f} K")
print(f"Thermal diffusion factor assumed: {soret_factor:.1f}")
print(f"Thermal diffusion flux factor: {soret_flux:.3f}")
print(f"c*D at cold and hot end / value at 900 K: "
      f"{np.sqrt(T_cold/temperature):.3f}, "
      f"{np.sqrt(T_hot/temperature):.3f}")
print(f"Soft-molecule exponent assumed: {soft_exponent:.2f}")
print(f"Soft / hard D if diameters fit at {T_reference:.0f} K: "
      f"{soft_factor:.3f}")
print(f"Sticking probability assumed: {sticking:.1f}")
print(f"Flux factor from incomplete capture: {capture:.4f}")
print("every check passed")
```

It prints:

```
Molar mass, precursor: 115 g/mol
Molar masses, light and heavy carrier: 2, 28 g/mol
Diameters, precursor, light, heavy: 0.55, 0.27, 0.37 nm
Temperature: 900 K
Pressure: 100 Torr
Layer thickness: 10 mm
Precursor mole fraction at source: 2.0e-04
Carrier fractions, light and heavy: 0.50, 0.50
Film molar volume: 14.0 cm3/mol
Number density: 1.0729e+24 m^-3
Total concentration: 1.7817 mol/m3
D precursor-light: 16.183 cm2/s
D precursor-heavy: 3.799 cm2/s
D light-heavy carriers: 27.263 cm2/s
Friction term, light: 0.03090 s/cm2
Friction term, heavy: 0.13163 s/cm2
Mixture diffusivity D_1m: 6.153 cm2/s = 6.1530e-04 m2/s
Arithmetic mean (wrong rule): 9.991 cm2/s
Arithmetic mean / D_1m: 1.624
Light fraction 0.00: D rule 3.799, Boltzmann 3.805 cm2/s
Light fraction 0.25: D rule 4.697, Boltzmann 4.704 cm2/s
Light fraction 0.50: D rule 6.153, Boltzmann 6.160 cm2/s
Light fraction 0.75: D rule 8.916, Boltzmann 8.921 cm2/s
Light fraction 1.00: D rule 16.183, Boltzmann 16.183 cm2/s
Precursor flux: 2.193e-05 mol/(m2 s)
Transport-limited growth rate: 1.105 um/h
Full three-species / trace flux, x=1e-6: 1.0000003
Loading correction coefficient: 0.3079
Same, from full equations at x=1e-3: 0.3081
Flux error from example loading: 0.0062 %
Common flow Peclet number tested: 0.8
Common flow flux factor: 1.4528
Carrier composition difference: 0.10
Counterdiffusion drift number B: 0.5492
Counterdiffusion flux factor: 1.2923
Boltzmann D / Maxwell-Stefan D_1m: 1.00112
Additivity error, example: 0.0292 %
Largest ten-term additivity error, masses 2 in 2+200: 1.736 %
Lorentz-limit D, expansion / exact: 0.99749
Precursor mean speed: 407.1 m/s
Transport free path 3D/v: 4.53 um
Free path / layer: 4.53e-04
Mid-layer drift / thermal speed: 2.13e-04
Cold-wall ends assumed: 600, 1300 K
Thermal diffusion factor assumed: 1.0
Thermal diffusion flux factor: 0.663
c*D at cold and hot end / value at 900 K: 0.816, 1.202
Soft-molecule exponent assumed: 1.75
Soft / hard D if diameters fit at 300 K: 1.316
Sticking probability assumed: 0.1
Flux factor from incomplete capture: 0.9940
every check passed
```
